# Transport gap of a periodic graphene grain boundary: verification in Python

```python
"""Transport gap of a periodic graphene grain boundary.
Result under test: E_g = 2*pi*hbar*v/(3*d) when the Dirac points project to
phase 0 on one side and to +-2*pi/3 on the other side.
d: boundary period; v: Dirac velocity; phi: conserved Bloch phase per period.
(n,m): lattice vector along the boundary, primitive vectors at 60 degrees.
The lattice model has nearest-neighbour hopping only. Energies are in eV,
lengths in nm. Strain changes hopping as exp(-beta*(bond/bond0 - 1)).
"""
from math import gcd
import numpy as np
from scipy import constants as const

HBAR_V = const.hbar * 1.0e6 / const.e * 1e9       # eV nm, v = 1e6 m/s
A = 0.246                                        # lattice constant, nm
HOP = 2 * HBAR_V / (np.sqrt(3) * A)              # hopping, eV
BETA, POISSON = 3.0, 0.17                        # rough graphene values


def period(pair):
    n, m = pair
    return A * np.sqrt(n*n + n*m + m*m)


def gap_formula(d):
    return 2 * np.pi * HBAR_V / (3 * d)


def hoppings(pair, strain):
    """Three bond hoppings under uniaxial strain along the boundary,
    without the relative displacement of the two sublattices."""
    a1 = np.array([1.0, 0.0])
    a2 = np.array([0.5, np.sqrt(3) / 2])
    along = pair[0] * a1 + pair[1] * a2
    along /= np.linalg.norm(along)
    across = np.array([-along[1], along[0]])
    first = (a1 + a2) / 3
    values = []
    for bond in (first, first - a1, first - a2):
        new = np.hypot((1 + strain) * (bond @ along),
                       (1 - POISSON * strain) * (bond @ across))
        values.append(HOP * np.exp(-BETA * (new / np.linalg.norm(bond) - 1)))
    return values


def band_edge(pair, phi, strain=0.0, mesh=1440):
    """Lowest |E| of bulk states having boundary phase phi."""
    n, m = pair
    g = gcd(n, m)
    p, q = n // g, m // g
    r, s = next((r, s) for r in range(-9, 10) for s in range(-9, 10)
                if p*s - q*r == 1)
    t0, t1, t2 = hoppings(pair, strain)
    b = 2 * np.pi * np.arange(mesh) / mesh
    lowest = np.full(len(phi), np.inf)
    rows = np.arange(len(phi))
    for j in range(g):
        alpha = ((phi + 2*np.pi*j) / g)[:, None]
        f = (t0 + t1*np.exp(-1j*(s*alpha - q*b))
             + t2*np.exp(-1j*(-r*alpha + p*b)))
        y = f.real**2 + f.imag**2
        i = np.argmin(y, axis=1)
        y0, yp, ym = y[rows, i], y[rows, (i+1) % mesh], y[rows, i-1]
        curvature = np.maximum(yp - 2*y0 + ym, 1e-9)
        lowest = np.minimum(lowest, y0 - (yp - ym)**2 / (8*curvature))
    return np.sqrt(np.maximum(lowest, 0))


def lattice_gap(left, right, strain_l=0.0, strain_r=0.0, mesh=1440):
    """Twice the lowest |E| at which both sides share a phase."""
    phi = np.linspace(0, np.pi, 121)
    for _ in range(4):
        both = np.maximum(band_edge(left, phi, strain_l, mesh),
                          band_edge(right, phi, strain_r, mesh))
        i, step = np.argmin(both), phi[1] - phi[0]
        result = 2 * both[i]
        phi = np.linspace(phi[i] - step, phi[i] + step, 41)
    return result


def slice_matrices(cells, armchair, phi):
    """Slice Hamiltonian and hopping to the next slice."""
    h = np.zeros((2*cells, 2*cells), complex)
    up = np.zeros_like(h)
    for i in range(cells):
        a_site, b_site = 2*i, 2*i + 1
        b_prev = 2*((i - 1) % cells) + 1
        phase = np.exp(-1j*phi) if i == 0 else 1.0
        h[a_site, b_site] += HOP
        if armchair:
            up[a_site, b_prev] += HOP * phase
        else:
            h[a_site, b_prev] += HOP * phase
        up[b_site, a_site] += HOP
    return h + h.conj().T, up


def surface_green(energy, h, hop_out):
    """Surface Green function of a semi-infinite stack, by decimation."""
    unit = np.eye(len(h))
    surface, bulk = h.copy(), h.copy()
    a, b = hop_out.copy(), hop_out.conj().T.copy()
    for _ in range(60):
        g = np.linalg.inv(energy*unit - bulk)
        agb, bga = a @ g @ b, b @ g @ a
        surface = surface + agb
        bulk = bulk + agb + bga
        a, b = a @ g @ a, b @ g @ b
        if max(abs(a).max(), abs(b).max()) < 1e-13:
            break
    return np.linalg.inv(energy*unit - surface)


def largest_transmission(energy, couplings, broadening=1e-7):
    """Maximum over phi of the (5,0)|(3,3) transmission, per coupling."""
    z = energy + 1j*broadening
    best = np.zeros(len(couplings))
    for phi in np.linspace(0, np.pi, 121):
        hl, ul = slice_matrices(5, False, phi)
        hr, ur = slice_matrices(3, True, phi)
        gl = surface_green(z, hl, ul.conj().T)
        gr = surface_green(z, hr, ur)
        sigma_r = ur @ gr @ ur.conj().T
        gamma_r = 1j * (sigma_r - sigma_r.conj().T)
        for c, w in enumerate(couplings):
            sigma_l = w.conj().T @ gl @ w
            gamma_l = 1j * (sigma_l - sigma_l.conj().T)
            g = np.linalg.inv(z*np.eye(6) - hr - sigma_l - sigma_r)
            t = np.trace(gamma_l @ g @ gamma_r @ g.conj().T).real
            best[c] = max(best[c], t)
    return best


def lattice_decay(distance, q, side):
    """Decay rate at momentum K + side*distance and energy hbar*v*q,
    for a boundary along a primitive lattice vector."""
    c = 1 + np.exp(-1j*(2*np.pi/3 + side*distance*A))
    eps2 = (HBAR_V*q / HOP)**2
    roots = np.roots([c, abs(c)**2 + 1 - eps2, np.conj(c)])
    return abs(np.log(abs(roots[0]))) / (np.sqrt(3)*A/2)


# Main example
d = 1.0
delta_k = 2 * np.pi / (3 * d)
gap = gap_formula(d)
kf = delta_k / 2
density = kf**2 / np.pi                           # nm^-2
field = density*1e18*const.e / (3.9*const.epsilon_0)
print(f"hbar*v = {HBAR_V:.4f} eV nm (v = 1e6 m/s)")
print(f"period d = {d:.1f} nm; Delta k = {delta_k:.4f} nm^-1")
print(f"half-gap = {gap/2:.4f} eV; TRANSPORT GAP = {gap:.4f} eV")
print(f"density at gap edge = {density*1e14:.3e} cm^-2")
print(f"SiO2 gate field (eps_r 3.9) = {field/1e8:.1f} MV/cm")

# Arithmetic theorem: equal unstrained periods imply equal class
classes = {}
for n in range(1, 61):
    for m in range(0, n + 1):
        classes.setdefault(n*n + n*m + m*m, set()).add((n - m) % 3 == 0)
assert all(len(found) == 1 for found in classes.values())
print(f"distinct squared periods checked = {len(classes)}")

# Continuum law against projected lattice bands
print(f"lattice a = {A:.3f} nm; hopping = {HOP:.4f} eV")
deviation = {}
for scale in (1, 2, 4, 8):
    left, right = (5*scale, 0), (3*scale, 3*scale)
    mean_d = (period(left) + period(right)) / 2
    exact = lattice_gap(left, right)
    deviation[scale] = exact / gap_formula(mean_d) - 1
    print(f"({5*scale},0)|({3*scale},{3*scale}): mean d {mean_d:.3f} nm, "
          f"lattice {exact:.4f} eV, dev {100*deviation[scale]:+.2f} %")
assert abs(deviation[8]) < 0.004
assert abs(deviation[8]) < abs(deviation[1]) / 4
control = lattice_gap((5, 3), (7, 0))
assert control < 1e-4
print(f"same-class control (5,3)|(7,0): gap = {control:.1e} eV")

# Transmission with arbitrary interface couplings
left, right = (5, 0), (3, 3)
reference = lattice_gap(left, right)
rng = np.random.default_rng(4)
couplings = []
for _ in range(2):
    w = np.zeros((10, 6))
    w[1::2, :] = HOP * rng.uniform(-1, 1, (5, 6))
    couplings.append(w)
for ratio in (0.5, 0.9, 1.1, 1.3):
    trans = largest_transmission(ratio * reference / 2, couplings)
    print(f"E/half-gap {ratio:.1f}: max transmission "
          f"{trans[0]:.2e}, {trans[1]:.2e}")
    if ratio < 1:
        assert trans.max() < 1e-5
    else:
        assert trans.min() > 1e-3
    if ratio == 0.5:
        inside = trans
# The residue inside the gap must come from the numerical broadening.
broader = largest_transmission(0.25 * reference, couplings, 1e-6)
growth = broader / inside
assert growth.min() > 5
print(f"tenfold broadening multiplies in-gap residue by "
      f"{growth[0]:.1f}, {growth[1]:.1f}")

# Offset between the Dirac energies of the two sides
phi = np.linspace(0, np.pi, 721)
edge_l, edge_r = band_edge(left, phi), band_edge(right, phi)


def is_open(energy, offset):
    return np.any((abs(energy - offset/2) > edge_l)
                  & (abs(energy + offset/2) > edge_r))


energies = np.linspace(-1, 1, 2001)
offset = 0.4
closed = sum(not is_open(e, offset) for e in energies)
width = closed * (energies[1] - energies[0])
assert abs(width / reference - 1) < 0.04
assert not is_open(0.0, 0.9*reference)
assert is_open(0.0, 1.2*reference)
print(f"(5,0)|(3,3), offset {offset:.1f} eV: gap = {width:.3f} eV")

# Evanescent decay: the lattice must approach the continuum expression
# as the period grows, on both sides of the Dirac point.
decay_error = {}
for cells in (40, 160):
    long_dk = 2*np.pi / (3 * cells*A)
    q = long_dk / 4
    errors = []
    for k in (0.0, q):
        continuum = np.sqrt((long_dk - k)**2 - q**2)
        for side in (-1, 1):
            found = lattice_decay(long_dk - k, q, side)
            errors.append(abs(found/continuum - 1))
    decay_error[cells] = np.array(errors)
    print(f"decay formula, period {cells} cells: largest error "
          f"{100*max(errors):.2f} %")
assert decay_error[160].max() < 0.02
assert np.all(decay_error[160] < decay_error[40] / 3)

# Neglected effects for d = 1 nm
kt = const.k * 300 / const.e
energy = gap / 4
q = energy / HBAR_V
kappa = np.sqrt(delta_k**2 - 2*delta_k*q)
grain = 10.0
phonon = const.hbar * 2e4 * delta_k*1e9 / const.e
print(f"300 K: kT = {kt:.4f} eV; exp(-half-gap/kT) = "
      f"{np.exp(-gap/(2*kt)):.1e}")
print(f"at E = {energy:.3f} eV: slowest continuum decay kappa = {kappa:.3f} nm^-1")
print(f"leakage exp(-2 kappa L), L = {grain:.0f} nm: "
      f"{np.exp(-2*kappa*grain):.1e}")
for side, name in ((-1, "below"), (1, "above")):
    kl = lattice_decay(delta_k - q, q, side)
    print(f"lattice decay, {name} K: kappa = {kl:.3f} nm^-1; "
          f"leakage {np.exp(-2*kl*grain):.1e}")
print(f"longitudinal phonon at Delta k (rough 2e4 m/s) = {1000*phonon:.1f} meV; "
      f"occupation at 300 K = {1/np.expm1(phonon/kt):.2f}")

# Misfit and strain for actual pairs of periods
print(f"strain model: beta = {BETA:.1f}, Poisson ratio = {POISSON:.2f}")
print("pair: mean d; misfit; formula, unstrained lattice, shared strain")
for left, right in (((3, 1), (2, 2)), ((3, 2), (4, 1)),
                    ((5, 0), (3, 3)), ((4, 2), (3, 3))):
    dl, dr = period(left), period(right)
    common = (dl + dr) / 2
    plain = lattice_gap(left, right)
    strained = lattice_gap(left, right, common/dl - 1, common/dr - 1)
    print(f"{left}|{right}: {common:.3f} nm; "
          f"{100*abs(dl-dr)/common:.1f} %; {gap_formula(common):.3f}, "
          f"{plain:.3f}, {strained:.3f} eV")

left, right = (5, 0), (3, 3)
dl, dr = period(left), period(right)
only_left = lattice_gap(left, right, dr/dl - 1, 0.0)
only_right = lattice_gap(left, right, 0.0, dl/dr - 1)
print(f"(5,0)|(3,3), strain only in (5,0): {only_left:.3f} eV")
print(f"(5,0)|(3,3), strain only in (3,3): {only_right:.3f} eV")
# Strain along this armchair direction leaves the projection at phase zero.
# The fine mesh resolves a Dirac point that lies between mesh points.
projected = band_edge(right, np.array([0.0]), dl/dr - 1, mesh=11520)[0]
assert projected < 1e-3

coarse = lattice_gap(left, right, dr/dl - 1, 0.0, mesh=720)
shift = abs(coarse - only_left)
assert shift < 1e-4
print(f"mesh 720 to 1440: strained gap shift = {shift:.1e} eV")
print("PASS")
```

It prints:

```
hbar*v = 0.6582 eV nm (v = 1e6 m/s)
period d = 1.0 nm; Delta k = 2.0944 nm^-1
half-gap = 0.6893 eV; TRANSPORT GAP = 1.3786 eV
density at gap edge = 3.491e+13 cm^-2
SiO2 gate field (eps_r 3.9) = 16.2 MV/cm
distinct squared periods checked = 1562
lattice a = 0.246 nm; hopping = 3.0896 eV
(5,0)|(3,3): mean d 1.254 nm, lattice 1.1107 eV, dev +1.04 %
(10,0)|(6,6): mean d 2.508 nm, lattice 0.5451 eV, dev -0.83 %
(20,0)|(12,12): mean d 5.017 nm, lattice 0.2757 eV, dev +0.34 %
(40,0)|(24,24): mean d 10.033 nm, lattice 0.1371 eV, dev -0.19 %
same-class control (5,3)|(7,0): gap = 1.2e-14 eV
E/half-gap 0.5: max transmission 3.92e-06, 4.01e-06
E/half-gap 0.9: max transmission 1.73e-06, 8.18e-07
E/half-gap 1.1: max transmission 1.16e-01, 1.20e-01
E/half-gap 1.3: max transmission 2.21e-01, 2.88e-01
tenfold broadening multiplies in-gap residue by 10.0, 10.0
(5,0)|(3,3), offset 0.4 eV: gap = 1.113 eV
decay formula, period 40 cells: largest error 3.17 %
decay formula, period 160 cells: largest error 0.77 %
300 K: kT = 0.0259 eV; exp(-half-gap/kT) = 2.6e-12
at E = 0.345 eV: slowest continuum decay kappa = 1.481 nm^-1
leakage exp(-2 kappa L), L = 10 nm: 1.4e-13
lattice decay, below K: kappa = 1.198 nm^-1; leakage 3.9e-11
lattice decay, above K: kappa = 1.927 nm^-1; leakage 1.8e-17
longitudinal phonon at Delta k (rough 2e4 m/s) = 27.6 meV; occupation at 300 K = 0.52
strain model: beta = 3.0, Poisson ratio = 0.17
pair: mean d; misfit; formula, unstrained lattice, shared strain
(3, 1)|(2, 2): 0.870 nm; 4.0 %; 1.585, 1.595, 1.471 eV
(3, 2)|(4, 1): 1.100 nm; 5.0 %; 1.253, 1.222, 1.013 eV
(5, 0)|(3, 3): 1.254 nm; 3.8 %; 1.099, 1.111, 1.277 eV
(4, 2)|(3, 3): 1.290 nm; 1.8 %; 1.069, 1.072, 1.032 eV
(5,0)|(3,3), strain only in (5,0): 1.374 eV
(5,0)|(3,3), strain only in (3,3): 1.177 eV
mesh 720 to 1440: strained gap shift = 2.8e-07 eV
PASS
```
